# Why silicon-germanium alloying shifts the normalized heat spectrum toward longer phonon paths: a program that tests the result

```python
"""
Result under test: in a Debye crystal with anharmonic rate B*w^2, mass disorder
treated to second order adds A*w^4 with A = g*V0/(4*pi*v^3). In this model every
free path gets shorter, but the NORMALIZED heat spectrum gets a longer median
free path:
    median/path_D = 4/((1-s)^2*(1+s)),  s = tan(arctan(X)/2)^2,
    kappa_alloy/kappa_pure = arctan(X)/X,  X^2 = A*w_D^2/B.
Symbols: w angular frequency, w_D Debye cutoff, v sound speed, V0 volume per
atom, g relative mass variance, path_D = v/(B*w_D^2) shortest pure free path.
Rates are energy decay rates; SI units unless a label says otherwise.
Limit: the alloy numbers use the second-order rate. With the real Si and Ge
masses, higher orders lower the median: at 10% Ge to roughly 90-150 nm, still
above the pure 32 nm, but at 1% Ge to about 8 nm, below it. The rise of the
median at every disorder strength therefore holds only to second order.
"""
import numpy as np
from scipy import constants, fft
from scipy.optimize import brentq

kB, hbar = constants.k, constants.hbar
nm = 1e-9


# ---- Direct wave propagation through a lattice with random masses ----
# Unit spacing, unit speed, m_i * u_i'' = -(K u)_i, where K has eigenvalues q^2.
def measured_decay(size, mass_step, harmonics, seeds, dt=0.2):
    shape = (size,) * 3
    k = 2 * np.pi * fft.fftfreq(size)
    kr = 2 * np.pi * fft.rfftfreq(size)
    k2 = k[:, None, None]**2 + k[None, :, None]**2 + kr[None, None, :]**2
    x = np.arange(size)
    wave_q = 2 * np.pi * np.array(harmonics) / size
    phases = [np.exp(-1j * q * x) / size for q in wave_q]
    rates = []
    for seed in seeds:
        rng = np.random.default_rng(seed)
        signs = np.ones(size**3)
        signs[:size**3 // 2] = -1
        mass = 1 + mass_step * rng.permutation(signs).reshape(shape)

        def acceleration(field):
            return -fft.irfftn(k2 * fft.rfftn(field), s=shape) / mass

        # two travelling waves, one along each of the first two axes
        u = (np.cos(wave_q[0] * x)[:, None, None]
             + np.cos(wave_q[1] * x)[None, :, None] + np.zeros(shape))
        vel = (wave_q[0] * np.sin(wave_q[0] * x)[:, None, None]
               + wave_q[1] * np.sin(wave_q[1] * x)[None, :, None]
               + np.zeros(shape))
        acc = acceleration(u)
        times, energy = [], []
        # stop before waves can travel once around the periodic box
        for step in range(1, int((size - 2) / dt) + 1):
            vel += 0.5 * dt * acc
            u += dt * vel
            acc = acceleration(u)
            vel += 0.5 * dt * acc
            if step * dt >= 8:
                row = []
                for axis in (0, 1):
                    others = (1, 2) if axis == 0 else (0, 2)
                    amp = (u.mean(axis=others) @ phases[axis]
                           + 1j / wave_q[axis]
                           * (vel.mean(axis=others) @ phases[axis]))
                    row.append(abs(amp)**2)
                times.append(step * dt)
                energy.append(row)
        rates.append(-np.polyfit(times, np.log(np.array(energy)), 1)[0])
    return wave_q, np.mean(rates, axis=0)


mass_step = 0.2
wave_q, lattice_rate = measured_decay(40, mass_step, (6, 9), range(6))
rayleigh_rate = mass_step**2 * wave_q**4 / (4 * np.pi)
lattice_exponent = (np.log(lattice_rate[1] / lattice_rate[0])
                    / np.log(wave_q[1] / wave_q[0]))
# tolerance: finite sample of final states and higher orders in the disorder
assert np.all(abs(lattice_rate / rayleigh_rate - 1) < 0.20)
assert abs(lattice_exponent - 4) < 0.5

# ---- Model crystal ----
v, V0, B, T = 6000.0, 20e-30, 1e-16, 300.0
mass_si, mass_ge = 28.085, 72.630      # standard atomic weights, u
w_D = v * (6 * np.pi**2 / V0)**(1 / 3)
path_D = v / (B * w_D**2)


def mass_variance(c):
    masses, parts = np.array([mass_si, mass_ge]), np.array([1 - c, c])
    return np.sum(parts * (1 - masses / (parts @ masses))**2)


def disorder_A(c):
    return mass_variance(c) * V0 / (4 * np.pi * v**3)


# ---- Explicit mode sum: kappa_xx = sum of C * v_x^2 * tau ----
n_radial = 200000
dq = w_D / v / n_radial
q = (np.arange(n_radial) + 0.5) * dq
w = v * q
cosines, cosine_weights = np.polynomial.legendre.leggauss(4)
vx2_sum = np.sum(cosine_weights * (v * cosines)**2)
mode_weight = 3 * q**2 * dq / (4 * np.pi**2) * vx2_sum
z = hbar * w / (kB * T)
quantum_heat = kB * (z / 2 / np.sinh(z / 2))**2


def modes(rate, heat=kB):
    return v / rate, mode_weight * heat / rate


def quantile(path, part, fraction):
    """Free path below which the given fraction of the heat is carried."""
    order = np.argsort(path)
    p = part[order]
    cumulative = (np.cumsum(p) - p / 2) / p.sum()
    return np.exp(np.interp(fraction, cumulative, np.log(path[order])))


def beyond(path, part, length):
    return part[path > length].sum()


def median_formula(X):
    s = np.tan(np.arctan(X) / 2)**2
    return 4 / ((1 - s)**2 * (1 + s))


c = 0.10
g, A = mass_variance(c), disorder_A(c)
mean_mass = (1 - c) * mass_si + c * mass_ge
assert np.isclose(g, c * (1 - c) * ((mass_ge - mass_si) / mean_mass)**2)
X = w_D * np.sqrt(A / B)
assert np.isclose(X**2, 3 * np.pi * g / (2 * B * w_D))

pure = modes(B * w**2)
alloy = modes(B * w**2 + A * w**4)
kappa_pure, kappa_alloy = pure[1].sum(), alloy[1].sum()
ratio = kappa_alloy / kappa_pure
assert np.isclose(kappa_pure, kB * w_D / (2 * np.pi**2 * v * B), rtol=1e-6)
assert np.isclose(ratio, np.arctan(X) / X, rtol=1e-6)

# ---- Quantiles, median and composition series ----
fractions = (0.1, 0.5, 0.9)
pure_q = [quantile(*pure, f) for f in fractions]
alloy_q = [quantile(*alloy, f) for f in fractions]
for f, numeric_pure, numeric_alloy in zip(fractions, pure_q, alloy_q):
    y = np.tan((1 - f) * np.arctan(X))
    assert np.isclose(numeric_pure, path_D / (1 - f)**2, rtol=1e-4)
    assert np.isclose(numeric_alloy, path_D * X**2 / (y**2 * (1 + y**2)),
                      rtol=1e-4)
assert alloy_q[0] < pure_q[0] and alloy_q[1] > pure_q[1]
assert alloy_q[2] > pure_q[2]

series = []
for part_ge in (0.001, 0.01, 0.1, 0.5):
    A_c = disorder_A(part_ge)
    table = modes(B * w**2 + A_c * w**4)
    med = quantile(*table, 0.5)
    assert np.isclose(med / path_D, median_formula(w_D * np.sqrt(A_c / B)),
                      rtol=1e-4)
    series.append((part_ge, mass_variance(part_ge), table[1].sum(), med))
strengths = np.sqrt([0.01, 0.1, 1, 10, 100, 1000])
scan = [quantile(*modes(B * w**2 * (1 + (X_s * w / w_D)**2)), 0.5)
        for X_s in strengths]
assert scan[0] > pure_q[1] and np.all(np.diff(scan) > 0)


# ---- Heat beyond a length L: shares cross once, absolute heat never grows ----
def survival(y):
    return np.arctan(y) / (y * np.sqrt(1 + y**2))


y_cross = brentq(lambda y: survival(y) - np.arctan(X) / X, 1e-6, X)
L_cross = path_D * X**2 / (y_cross**2 * (1 + y_cross**2))
for L in np.geomspace(0.2 * path_D, 1e4 * path_D, 60):
    heat_pure, heat_alloy = beyond(*pure, L), beyond(*alloy, L)
    assert heat_alloy <= heat_pure
    difference = heat_alloy / kappa_alloy - heat_pure / kappa_pure
    if L > 1.02 * L_cross:
        assert difference > 0
    elif L < 0.98 * L_cross:
        assert difference < 0
assert abs(beyond(*alloy, L_cross) / kappa_alloy
           - beyond(*pure, L_cross) / kappa_pure) < 1e-4
L_far = 1e-4
spared = beyond(*alloy, L_far) / beyond(*pure, L_far)
y_far = np.sqrt((np.sqrt(1 + 4 * path_D * X**2 / L_far) - 1) / 2)
assert abs(spared - survival(y_far)) < 2e-3 and spared > 0.98

# ---- Which disorder exponent moves the median up? ----
weak = 1e-3
response = {}
for exponent in (2.0, 2.5, 3.0, 4.0):
    m = exponent - 2
    table = modes(B * w**2 * (1 + weak * (w / w_D)**m))
    response[exponent] = np.log(quantile(*table, 0.5) / pure_q[1]) / weak
    predicted = (2 - 2**(1 - m)) / (m + 1) - 2**(-m)
    assert abs(response[exponent] - predicted) < 5e-3
assert response[2.5] < 0 < response[4.0]

matched = {}
for exponent in (0, 2, 3, 4):
    def rate_with(log_strength):
        return B * w**2 + np.exp(log_strength) * B * w_D**2 * (w / w_D)**exponent
    root = brentq(lambda a: modes(rate_with(a))[1].sum() / kappa_alloy - 1,
                  -12, 14)
    matched[exponent] = quantile(*modes(rate_with(root)), 0.5)
assert np.isclose(matched[2], ratio * pure_q[1], rtol=1e-4)
assert np.isclose(matched[4], alloy_q[1], rtol=1e-4)
assert matched[0] < pure_q[1] and matched[2] < pure_q[1] < matched[4]

# ---- Limits of the model ----
pure_quantum = modes(B * w**2, quantum_heat)
alloy_quantum = modes(B * w**2 + A * w**4, quantum_heat)
med_quantum = [quantile(*t, 0.5) for t in (pure_quantum, alloy_quantum)]
assert med_quantum[1] > med_quantum[0]
med_double_B = quantile(*modes(2 * B * w**2 + A * w**4), 0.5)
assert med_double_B > pure_q[1]
wave_like = q * alloy[0] < 2 * np.pi
wave_like_share = alloy[1][wave_like].sum() / kappa_alloy
med_without = quantile(alloy[0][~wave_like], alloy[1][~wave_like], 0.5)
assert med_without > pure_q[1]

# ---- Printed numbers ----
print("Lattice test, unit spacing and speed, g =", f"{mass_step**2:.3f}")
for i in (0, 1):
    print(f" q={wave_q[i]:.4f}: decay rate {lattice_rate[i]:.5f},"
          f" formula {rayleigh_rate[i]:.5f}")
print(f" measured frequency exponent: {lattice_exponent:.2f}")
print(f"Speed v: {v:.0f} m/s; volume V0: {V0*1e30:.0f} A^3; T: {T:.0f} K")
print(f"Anharmonic coefficient B: {B:.1e} s")
print(f"Atomic weights Si, Ge: {mass_si:.3f}, {mass_ge:.3f} u")
print(f"Debye cutoff w_D: {w_D:.4e} rad/s")
print(f"Shortest pure path path_D: {path_D/nm:.3f} nm")
print(f"Ge fraction: {c:.2f}; mean mass: {mean_mass:.4f} u; g: {g:.5f}")
print(f"Disorder coefficient A: {A:.4e} s^3")
print(f"X: {X:.4f}; X^2: {X**2:.3f}; w0 = w_D/X: {w_D/X:.4e} rad/s")
print(f"kappa pure: {kappa_pure:.2f} W/(m K)")
print(f"kappa alloy: {kappa_alloy:.2f} W/(m K); ratio: {ratio:.4f}")
print(f"Shortest alloy path (formal): {alloy[0].min()/nm:.4f} nm")
for f, a, b in zip(fractions, pure_q, alloy_q):
    print(f"{100*f:.0f}% point: pure {a/nm:.2f} nm, alloy {b/nm:.2f} nm")
print(f"Median alloy/pure: {alloy_q[1]/pure_q[1]:.2f}")
print(f"Crossing: y = {y_cross:.4f}, length {L_cross/nm:.2f} nm")
for name, table in (("pure", pure), ("alloy", alloy)):
    long_heat = beyond(*table, 1e-6)
    print(f"Beyond 1000 nm, {name}: {long_heat:.2f} W/(m K),"
          f" share {long_heat/table[1].sum():.4f}")
print(f"Alloy/pure absolute heat beyond {L_far*1e6:.0f} um: {spared:.4f}")
print("Composition series, second-order rate (Ge fraction, g, kappa, median path):")
for part_ge, g_c, kap, med in series:
    print(f" {part_ge:.3f}: {g_c:.5f}, {kap:.2f} W/(m K), {med/nm:.2f} nm")
print("Weak disorder, d ln(median)/d strength:")
for exponent, value in response.items():
    print(f" exponent {exponent:.1f}: {value:+.4f}")
print("Median path at the same alloy kappa, other disorder laws:")
for exponent, med in matched.items():
    print(f" exponent {exponent}: {med/nm:.2f} nm")
print(f"Quantum heat capacity, kappa pure: {pure_quantum[1].sum():.2f} W/(m K)")
print(f"Quantum heat capacity, kappa alloy: {alloy_quantum[1].sum():.2f} W/(m K)")
print(f"Quantum medians: pure {med_quantum[0]/nm:.2f} nm,"
      f" alloy {med_quantum[1]/nm:.2f} nm")
print(f"Alloy median with B doubled: {med_double_B/nm:.2f} nm")
print(f"Alloy share with path below one wavelength: {wave_like_share:.4f}")
print(f"Alloy median without those modes: {med_without/nm:.2f} nm")
print("verified")
```

Output:

```
Lattice test, unit spacing and speed, g = 0.040
 q=0.9425: decay rate 0.00245, formula 0.00251
 q=1.4137: decay rate 0.01227, formula 0.01271
 measured frequency exponent: 3.97
Speed v: 6000 m/s; volume V0: 20 A^3; T: 300 K
Anharmonic coefficient B: 1.0e-16 s
Atomic weights Si, Ge: 28.085, 72.630 u
Debye cutoff w_D: 8.6157e+13 rad/s
Shortest pure path path_D: 8.083 nm
Ge fraction: 0.10; mean mass: 32.5395 u; g: 0.16866
Disorder coefficient A: 1.2428e-42 s^3
X: 9.6047; X^2: 92.250; w0 = w_D/X: 8.9703e+12 rad/s
kappa pure: 100.44 W/(m K)
kappa alloy: 15.34 W/(m K); ratio: 0.1527
Shortest alloy path (formal): 0.0867 nm
10% point: pure 9.98 nm, alloy 3.00 nm
50% point: pure 32.33 nm, alloy 506.49 nm
90% point: pure 808.29 nm, alloy 33419.51 nm
Median alloy/pure: 15.67
Crossing: y = 2.7402, length 11.67 nm
Beyond 1000 nm, pure: 9.03 W/(m K), share 0.0899
Beyond 1000 nm, alloy: 6.43 W/(m K), share 0.4188
Alloy/pure absolute heat beyond 100 um: 0.9937
Composition series, second-order rate (Ge fraction, g, kappa, median path):
 0.001: 0.00251, 74.12 W/(m K), 42.99 nm
 0.010: 0.02413, 36.00 W/(m K), 116.27 nm
 0.100: 0.16866, 15.34 W/(m K), 506.49 nm
 0.500: 0.19562, 14.32 W/(m K), 574.96 nm
Weak disorder, d ln(median)/d strength:
 exponent 2.0: -0.9995
 exponent 2.5: -0.3164
 exponent 3.0: +0.0001
 exponent 4.0: +0.2500
Median path at the same alloy kappa, other disorder laws:
 exponent 0: 3.67 nm
 exponent 2: 4.94 nm
 exponent 3: 54.89 nm
 exponent 4: 506.49 nm
Quantum heat capacity, kappa pure: 88.72 W/(m K)
Quantum heat capacity, kappa alloy: 15.00 W/(m K)
Quantum medians: pure 39.25 nm, alloy 554.33 nm
Alloy median with B doubled: 143.20 nm
Alloy share with path below one wavelength: 0.0506
Alloy median without those modes: 627.60 nm
verified
```
